# Angular spread of thermionic electrons entering a metal from GaAs: verification in Python

```python
"""
Result under test: thermionic electrons from the Gamma valley of GaAs, entering
a free-electron metal through a flat interface that conserves transverse
momentum, have the flux-averaged rms polar angle
    theta_rms = sqrt(m_s * kT / (m0 * U)),   about one degree at 300 K.
m_s: GaAs mass, m0: free mass, kT: thermal energy, U: height of the barrier top
above the metal band bottom.  Internally energies are in eV, masses in m0 and
momenta in sqrt(m0*eV), so that kinetic energy is p**2/(2*mass).
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

q, hbar, m0 = c.e, c.hbar, c.m_e
kB = c.k / q
mass_s = 0.067
fermi_metal, barrier = 5.5, 0.8
U = fermi_metal + barrier
T_room = 300.0
kT = kB * T_room
doping = 1e16            # cm^-3
bias = 0.3               # V, forward
eps_r = 12.9
lattice = 0.565e-9       # m
gap_L, mass_l, mass_t = 0.29, 1.9, 0.075
alpha_np = 0.61          # 1/eV, nonparabolicity


def estimate(temp):
    return np.sqrt(mass_s * kB * temp / U)


# Refraction law from a trajectory through a smooth change of mass and potential
def motion(t, state):
    x, y, px, py = state
    s = expit(x)
    ds = s * (1 - s)
    mass = mass_s ** (1 - s)
    dmass = -np.log(mass_s) * mass * ds
    force = U * ds + (px**2 + py**2) * dmass / (2 * mass**2)
    return [px / mass, py / mass, force, 0.0]


p_th = np.sqrt(2 * mass_s * kT)
path = solve_ivp(motion, (0, 90), [-30, 0, p_th, p_th], t_eval=[75, 90],
                 rtol=1e-10, atol=1e-12, max_step=0.5)
dx, dy = path.y[0, 1] - path.y[0, 0], path.y[1, 1] - path.y[1, 0]
angle_path = np.arctan2(dy, dx)
angle_law = np.arcsin(np.sqrt(mass_s * kT / (U + 2 * kT)))
assert path.success and abs(angle_path / angle_law - 1) < 1e-5

# Flux average over semiconductor momenta by Gauss-Legendre quadrature
nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = 3.5 * (nodes + 1), 3.5 * weights


def flux_average(temp, with_reflection=False):
    kt = kB * temp
    scale = np.sqrt(2 * mass_s * kt)
    pt, pz = np.meshgrid(scale * nodes, scale * nodes, indexing="ij")
    energy = (pt**2 + pz**2) / (2 * mass_s)
    pz_metal = np.sqrt(2 * (U + energy) - pt**2)
    flux = np.outer(weights, weights) * pt * (pz / mass_s) * np.exp(-energy / kt)
    trans = np.ones_like(flux)
    if with_reflection:
        v1, v2 = pz / mass_s, pz_metal
        trans = 4 * v1 * v2 / (v1 + v2)**2
    total = np.sum(flux * trans)
    theta2 = np.sum(flux * trans * np.arctan2(pt, pz_metal)**2) / total
    mean_et = np.sum(flux * trans * pt**2 / (2 * mass_s)) / total
    return theta2, mean_et, total / np.sum(flux)


theta2_gamma, mean_et, _ = flux_average(T_room)
rms_gamma = np.sqrt(theta2_gamma)
correction = rms_gamma / estimate(T_room) - 1
assert abs(mean_et / kT - 1) < 1e-8
assert abs(correction / (-1.5 * kT / U) - 1) < 0.05   # next order is about 3 %
for temp in (77.0, 400.0):
    assert abs(np.sqrt(flux_average(temp)[0]) / estimate(temp) - 1) < 0.01

# Reflection at the step: solve the matching equations, compare, then average
v1, v2 = p_th / mass_s, np.sqrt(2 * (U + 2 * kT) - p_th**2)
r_amp, t_amp = np.linalg.solve([[1, -1], [v1, v2]], [-1, v1])
assert abs(v2 / v1 * t_amp**2 - 4 * v1 * v2 / (v1 + v2)**2) < 1e-12
assert abs(r_amp**2 + v2 / v1 * t_amp**2 - 1) < 1e-12
theta2_refl, _, mean_trans = flux_average(T_room, True)
assert abs(np.sqrt(theta2_refl / theta2_gamma) - 1) < 0.01

# Median from random thermal momenta weighted by normal velocity
rng = np.random.default_rng(7)
gauss = rng.standard_normal((400000, 3))
mom = gauss * np.sqrt(mass_s * kT)
pt2 = mom[:, 0]**2 + mom[:, 1]**2
en = np.sum(mom**2, axis=1) / (2 * mass_s)
theta_mc = np.arcsin(np.sqrt(pt2 / (2 * (U + en))))
median = estimate(T_room) * np.sqrt(np.log(2))
wt = np.abs(mom[:, 2])
share_below = np.sum(wt[theta_mc < median]) / np.sum(wt)
assert abs(share_below - 0.5) < 0.01

# Tunnelling below the top of the depletion barrier (WKB)
n_c = 2 * (mass_s * m0 * c.k * T_room / (2 * np.pi * hbar**2))**1.5 * 1e-6
bending = barrier - bias - kT * np.log(n_c / doping)
eps = eps_r * c.epsilon_0
width = np.sqrt(2 * eps * bending / (q * doping * 1e6))
field = 2 * bending / width
image_drop = np.sqrt(q * field / (4 * np.pi * eps))
g, gw = np.polynomial.legendre.leggauss(300)
depth, depth_w = bending * (g + 1) / 2, bending * gw / 2
ratio = 1 - depth / bending
low = np.sqrt(ratio)
u = low[:, None] + (1 - low[:, None]) * (g[None, :] + 1) / 2
root = np.sqrt(np.maximum(u**2 - ratio[:, None], 0))
area = np.sum(root * gw, axis=1) * (1 - low) / 2
action = 2 * width * np.sqrt(2 * mass_s * m0 * bending * q) / hbar * area
tunnel_w = depth_w * np.exp(depth / kT - action) / kT
tunnel = np.sum(tunnel_w)                 # relative to flux over the top
et = kT * nodes**2
et_w = weights * 2 * nodes * np.exp(-nodes**2)
sin2 = mass_s * et[None, :] / (U - depth[:, None] + et[None, :])
theta2_tun = np.sum(tunnel_w[:, None] * et_w * np.arcsin(np.sqrt(sin2))**2)
theta2_both = (theta2_gamma + theta2_tun) / (1 + tunnel)
assert abs(np.sqrt(theta2_both / theta2_gamma) - 1) < 0.01

# Nonparabolic Gamma band: flux average of transverse momentum squared
a = alpha_np * kT


def band(k2):
    return (np.sqrt(1 + 4 * a * k2) - 1) / (2 * a)


def slope(k2):
    return 1 / np.sqrt(1 + 4 * a * k2)


top = quad(lambda s: 0.5 * s**2 * slope(s) * np.exp(-band(s)), 0, 80)[0]
bottom = quad(lambda s: s * slope(s) * np.exp(-band(s)), 0, 80)[0]
np_factor = np.sqrt(top / bottom)
assert abs(np_factor**2 - (1 + 4 * a)) < 0.003   # second order in a remains

# L valleys, anisotropic mass, (001) interface
axis = np.ones(3) / np.sqrt(3)
proj = np.outer(axis, axis)
root_mass = np.sqrt(mass_t) * (np.eye(3) - proj) + np.sqrt(mass_l) * proj
inv_root = np.linalg.inv(root_mass)
factor_L = np.sqrt((mass_t**2 + 2 * mass_t * mass_l) / 3)
vz = np.maximum(gauss @ inv_root[:, 2], 0)
factor_mc = np.sqrt(2 * np.pi) * np.linalg.det(root_mass) * np.mean(vz)
assert abs(factor_mc / factor_L - 1) < 0.01      # sampling error about 0.2 %
k_L = np.sqrt(2) * np.pi / lattice
p_L = hbar * k_L / np.sqrt(m0 * q)


def with_L(temp):
    kt = kB * temp
    share = 4 * factor_L / mass_s * np.exp(-gap_L / kt)
    p = np.sqrt(kt) * gauss @ root_mass
    tr2 = (p[:, 0] + p_L / np.sqrt(2))**2 + (p[:, 1] + p_L / np.sqrt(2))**2
    kin = U + gap_L + 0.5 * kt * np.sum(gauss**2, axis=1)
    s2 = np.clip(tr2 / (2 * kin), 0, 1)
    th2_L = np.sum(vz * np.arcsin(np.sqrt(s2))**2) / np.sum(vz)
    total = (flux_average(temp)[0] + share * th2_L) / (1 + share)
    return share, np.sqrt(th2_L), np.sqrt(total)


share_L, rms_L, rms_total = with_L(T_room)

# Diffraction and diffuse scattering
k_metal = np.sqrt(2 * m0 * U * q) / hbar
G_min = 2 * np.sqrt(2) * np.pi / lattice
assert G_min > k_metal
theta2_diff = quad(lambda t: t**2 * np.sin(2 * t), 0, np.pi / 2)[0]
p_double = theta2_gamma / (theta2_diff - theta2_gamma)
assert 0.8 < np.degrees(rms_gamma) < 1.2

deg = np.degrees
print(f"GaAs Gamma mass: {mass_s:.3f} m0")
print(f"metal Fermi energy: {fermi_metal:.1f} eV")
print(f"Schottky barrier: {barrier:.1f} eV")
print(f"barrier top above metal band bottom U: {U:.1f} eV")
print(f"temperature: {T_room:.0f} K")
print(f"thermal energy kT: {1e3*kT:.2f} meV")
print(f"mean transverse energy in GaAs (quadrature): {1e3*mean_et:.2f} meV")
print(f"mean transverse energy in metal: {1e3*mass_s*mean_et:.3f} meV")
print(f"mean square angle, estimate: {estimate(T_room)**2:.3e} rad^2")
print(f"rms angle, estimate: {estimate(T_room):.5f} rad")
print(f"rms angle, estimate: {deg(estimate(T_room)):.3f} deg")
print(f"rms angle, full flux average: {deg(rms_gamma):.3f} deg")
print(f"relative correction, full average: {100*correction:.2f} %")
print(f"relative correction, -1.5 kT/U: {-150*kT/U:.2f} %")
print(f"rms angle projected on one plane: {deg(estimate(T_room))/2**0.5:.3f} deg")
print(f"median angle, estimate: {deg(median):.3f} deg")
print(f"sampled flux share below that median: {share_below:.3f}")
print(f"trajectory test, angle followed: {deg(angle_path):.4f} deg")
print(f"trajectory test, refraction law: {deg(angle_law):.4f} deg")
print(f"mean transmission of abrupt step: {mean_trans:.3f}")
print(f"rms angle with step reflection: {deg(np.sqrt(theta2_refl)):.3f} deg")
print(f"doping: {doping:.0e} cm^-3")
print(f"forward bias: {bias:.1f} V")
print(f"relative permittivity: {eps_r:.1f}")
print(f"band bending: {bending:.3f} eV")
print(f"depletion width: {1e9*width:.0f} nm")
print(f"field at interface: {field*1e-8:.4f} MV/cm")
print(f"image-force lowering: {1e3*image_drop:.1f} meV")
print(f"WKB tunnel flux / flux over top: {tunnel:.2f}")
print(f"rms angle with tunnelling: {deg(np.sqrt(theta2_both)):.3f} deg")
print(f"occupation at barrier top: {np.exp(-(barrier-bias)/kT):.1e}")
print(f"nonparabolicity: {alpha_np:.2f} 1/eV")
print(f"nonparabolic change of rms angle: {100*(np_factor-1):+.1f} %")
print(f"GaAs lattice constant: {1e9*lattice:.3f} nm")
print(f"metal wave number at U: {1e-9*k_metal:.2f} 1/nm")
print(f"shortest (001) surface reciprocal vector: {1e-9*G_min:.2f} 1/nm")
print(f"L valley above Gamma: {gap_L:.2f} eV")
print(f"L masses, long. and transv.: {mass_l:.1f}, {mass_t:.3f} m0")
print(f"L flux mass per valley, formula: {factor_L:.3f} m0")
print(f"L flux mass per valley, sampled: {factor_mc:.3f} m0")
print(f"transverse wave number of L point: {1e-9*k_L:.2f} 1/nm")
print(f"L flux / Gamma flux at 300 K: {share_L:.2e}")
print(f"rms angle of L electrons at 300 K: {deg(rms_L):.1f} deg")
print(f"rms angle, Gamma and L, at 300 K: {deg(rms_total):.2f} deg")
for temp in (77.0, 400.0):
    print(f"rms angle, Gamma only, at {temp:.0f} K: "
          f"{deg(np.sqrt(flux_average(temp)[0])):.3f} deg")
    print(f"rms angle, Gamma and L, at {temp:.0f} K: {deg(with_L(temp)[2]):.2f} deg")
print(f"rms angle of cosine-law diffuse flux: {deg(np.sqrt(theta2_diff)):.1f} deg")
print(f"diffuse fraction doubling mean square: {p_double:.2e}")
print("all good")
```

Running it gives:

```
GaAs Gamma mass: 0.067 m0
metal Fermi energy: 5.5 eV
Schottky barrier: 0.8 eV
barrier top above metal band bottom U: 6.3 eV
temperature: 300 K
thermal energy kT: 25.85 meV
mean transverse energy in GaAs (quadrature): 25.85 meV
mean transverse energy in metal: 1.732 meV
mean square angle, estimate: 2.749e-04 rad^2
rms angle, estimate: 0.01658 rad
rms angle, estimate: 0.950 deg
rms angle, full flux average: 0.944 deg
relative correction, full average: -0.60 %
relative correction, -1.5 kT/U: -0.62 %
rms angle projected on one plane: 0.672 deg
median angle, estimate: 0.791 deg
sampled flux share below that median: 0.504
trajectory test, angle followed: 0.9462 deg
trajectory test, refraction law: 0.9462 deg
mean transmission of abrupt step: 0.548
rms angle with step reflection: 0.943 deg
doping: 1e+16 cm^-3
forward bias: 0.3 V
relative permittivity: 12.9
band bending: 0.402 eV
depletion width: 240 nm
field at interface: 0.0336 MV/cm
image-force lowering: 19.4 meV
WKB tunnel flux / flux over top: 0.83
rms angle with tunnelling: 0.946 deg
occupation at barrier top: 4.0e-09
nonparabolicity: 0.61 1/eV
nonparabolic change of rms angle: +3.2 %
GaAs lattice constant: 0.565 nm
metal wave number at U: 12.86 1/nm
shortest (001) surface reciprocal vector: 15.73 1/nm
L valley above Gamma: 0.29 eV
L masses, long. and transv.: 1.9, 0.075 m0
L flux mass per valley, formula: 0.311 m0
L flux mass per valley, sampled: 0.311 m0
transverse wave number of L point: 7.86 1/nm
L flux / Gamma flux at 300 K: 2.50e-04
rms angle of L electrons at 300 K: 36.8 deg
rms angle, Gamma and L, at 300 K: 1.11 deg
rms angle, Gamma only, at 77 K: 0.481 deg
rms angle, Gamma and L, at 77 K: 0.48 deg
rms angle, Gamma only, at 400 K: 1.088 deg
rms angle, Gamma and L, at 400 K: 2.60 deg
rms angle of cosine-law diffuse flux: 49.1 deg
diffuse fraction doubling mean square: 3.70e-04
all good
```
